# Retarded Dipole–Quadrupole and Quadrupole–Quadrupole Energy Transfer: test program

```python
"""
Retarded resonance energy transfer with transition dipoles and quadrupoles.

Result under test (Hartree units, 4 pi eps0 = 1, k = omega/c, x = k R):
  V_ij = -(k^2 delta_ij + d_i d_j) exp(ikR)/R
  M = (muA_i + QA_ik d_k)(muD_j - QD_jl d_l) V_ij
and, after averaging over independent orientations of A and D,
  dipole-dipole          <|M|^2> = muA^2 muD^2 (2/9)(3 + x^2 + x^4) / R^6
  dipole-quadrupole      <|M|^2> = mu^2 Q^2 (6 + 6x^2/5 + x^4/5 + x^6/15) / R^8
  quadrupole-quadrupole  <|M|^2> = QA^2 QD^2 (504/5 + 72x^2/5 + 63x^4/50
                                              + x^6/10 + x^8/50) / R^10
A = acceptor, D = donor, R points from D to A, n = R/|R|,
mu = transition dipole, Q_ij = (1/2) sum q x_i x_j = transition quadrupole,
mu^2 = mu.mu, Q^2 = Q:Q with the trace of Q removed.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)
EYE = np.eye(3)
Z_AXIS = np.array([0.0, 0.0, 1.0])
CHANNELS = ("dip-dip", "dip-quad", "quad-quad")


def traceless(q):
    return q - EYE * np.trace(q) / 3


def random_quadrupole():
    a = rng.normal(size=(3, 3))
    return traceless(a + a.T)


def couplings(mu_a, q_a, mu_d, q_d, n, R, k):
    """Closed formulas; order: mu_A mu_D, Q_A mu_D, mu_A Q_D, Q_A Q_D."""
    x = k * R
    phase = np.exp(1j * x)
    an, dn = mu_a @ n, mu_d @ n
    qan, qdn = q_a @ n, q_d @ n
    nqan, nqdn = qan @ n, qdn @ n
    mumu = np.sum(mu_a * mu_d, axis=-1)
    c0 = 6 - 6j*x - 3*x**2 + 1j*x**3
    b = 15 - 15j*x - 6*x**2 + 1j*x**3
    c1 = -60 + 60j*x + 27*x**2 - 7j*x**3 - x**4
    c2 = 105 - 105j*x - 45*x**2 + 10j*x**3 + x**4
    dd = phase / R**3 * ((1 - 1j*x)*(mumu - 3*an*dn) - x**2*(mumu - an*dn))
    qd = phase / R**4 * (-c0*np.sum(mu_d*qan, axis=-1) + b*dn*nqan)
    dq = -phase / R**4 * (-c0*np.sum(mu_a*qdn, axis=-1) + b*an*nqdn)
    qq = phase / R**5 * (c0*np.sum(q_a*q_d, axis=(-2, -1))
                         + c1*np.sum(qan*qdn, axis=-1) + c2*nqan*nqdn)
    return dd, qd, dq, qq


def brackets(x):
    """Polynomials of the three orientation-averaged squared couplings."""
    return np.array([2/9*(3 + x**2 + x**4),
                     6 + 6*x**2/5 + x**4/5 + x**6/15,
                     504/5 + 72*x**2/5 + 63*x**4/50 + x**6/10 + x**8/50])


def mean_squares(R, k):
    """Averages for unit mu^2 and unit Q^2."""
    return brackets(k*R) / np.array([R**6, R**8, R**10])


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# ---- directions on the unit sphere, with two polarizations each ----
def sphere(n_theta, n_phi):
    ct, wt = np.polynomial.legendre.leggauss(n_theta)
    phi = 2*np.pi*np.arange(n_phi)/n_phi
    c, f = np.meshgrid(ct, phi, indexing="ij")
    s = np.sqrt(1 - c**2)
    direction = np.stack([s*np.cos(f), s*np.sin(f), c], axis=-1)
    e1 = np.stack([c*np.cos(f), c*np.sin(f), -s], axis=-1)
    e2 = np.stack([-np.sin(f), np.cos(f), 0*f], axis=-1)
    weight = np.repeat(wt[:, None], n_phi, axis=1)*2*np.pi/n_phi
    return ct, direction, (e1, e2), weight


# ---- test: explicit sum over photon modes, both time orderings ----
# Slight absorption makes k complex; a Gaussian cutoff exp(-s^2 p^2) smears
# the sources and multiplies the amplitude at R >> s by exp(-s^2 k^2).
mu_a, mu_d = rng.normal(size=3), rng.normal(size=3)
q_a, q_d = random_quadrupole(), random_quadrupole()
k_abs, R_test, smear = 2.0 + 0.5j, 1.0, 0.08
ct, direction, pols, weight = sphere(160, 8)
node, wp = np.polynomial.legendre.leggauss(1200)
p_max = 95.0
p, wp = p_max*(node + 1)/2, wp*p_max/2
wave = np.exp(1j*np.outer(p, ct)*R_test)
closed = couplings(mu_a, q_a, mu_d, q_d, Z_AXIS, R_test, k_abs)
for (a, d), expected in zip([(0, 0), (1, 0), (0, 1), (1, 1)], closed):
    angular = 0
    for e in pols:
        v_a = (np.einsum("tfi,ij,tfj->tf", e, q_a, direction) if a
               else e @ mu_a)
        v_d = (np.einsum("tfi,ij,tfj->tf", e, q_d, direction) if d
               else e @ mu_d)
        angular = angular + np.sum(weight*v_a*v_d, axis=1)
    donor_first = (1j*p)**a*(-1j*p)**d*(wave @ angular)/(k_abs - p)
    acceptor_first = ((-1j*p)**a*(1j*p)**d*(wave.conj() @ angular)
                      / (-k_abs - p))
    total = np.sum(wp*p**3*np.exp(-(smear*p)**2)
                   * (donor_first + acceptor_first))/(4*np.pi**2)
    assert close(total*np.exp((smear*k_abs)**2), expected, 1e-6)


# ---- test: finite-difference gradients of the dipole tensor ----
def dipole_tensor(vec, k):
    R = np.linalg.norm(vec)
    nn = np.outer(vec, vec)/R**2
    x = k*R
    return np.exp(1j*x)/R**3*((1 - 1j*x)*(EYE - 3*nn) - x**2*(EYE - nn))


vec, k_test, h = np.array([0.5, -0.7, 0.9]), 1.7, 1e-3
R_fd = np.linalg.norm(vec)
step = h*EYE
grad = np.array([(dipole_tensor(vec + s, k_test)
                  - dipole_tensor(vec - s, k_test))/(2*h) for s in step])
hess = np.array([[(dipole_tensor(vec + s + t, k_test)
                   - dipole_tensor(vec + s - t, k_test)
                   - dipole_tensor(vec - s + t, k_test)
                   + dipole_tensor(vec - s - t, k_test))/(4*h*h)
                  for t in step] for s in step])
closed = couplings(mu_a, q_a, mu_d, q_d, vec/R_fd, R_fd, k_test)
# A trace is added to both quadrupoles: it must not change the coupling.
q_a_tr, q_d_tr = q_a + 0.8*EYE, q_d - 1.3*EYE
assert close(np.einsum("ik,j,kij", q_a_tr, mu_d, grad), closed[1], 1e-4)
assert close(-np.einsum("i,jl,lij", mu_a, q_d_tr, grad), closed[2], 1e-4)
assert close(-np.einsum("ik,jl,klij", q_a_tr, q_d_tr, hess), closed[3], 1e-4)

# ---- test: static limit against Coulomb sums over point charges ----
size = 0.003
u_a, u_d = np.array([0.6, 0.0, 0.8]), np.array([0.0, 0.28, 0.96])
charges = [(1, 1), (-2, 0), (1, -1)]
coulomb = sum(qa*qd/np.linalg.norm(Z_AXIS + size*(sa*u_a - sd*u_d))
              for qa, sa in charges for qd, sd in charges)
static = couplings(mu_a, traceless(size**2*np.outer(u_a, u_a)), mu_d,
                   traceless(size**2*np.outer(u_d, u_d)),
                   Z_AXIS, 1.0, 0.0)[3]
assert close(coulomb, static, 1e-3)

# ---- test: orientation averages by quadrature over all rotations ----
cb, wb = np.polynomial.legendre.leggauss(3)
turns = 2*np.pi*np.arange(5)/5
angles = [(al, np.arccos(c), ga) for al in turns for c in cb for ga in turns]
w_rot = np.array([w/50 for al in turns for w in wb for ga in turns])
rot = Rotation.from_euler("ZYZ", np.array(angles)).as_matrix()


def turned(mu, q):
    return rot @ mu, rot @ q @ rot.transpose(0, 2, 1)


rot_mu_a, rot_q_a = turned(mu_a, q_a)
rot_mu_d, rot_q_d = turned(mu_d, q_d)
w_pair = np.outer(w_rot, w_rot)
n_gen = vec/R_fd


def rotation_average(R, k):
    m = couplings(rot_mu_a[:, None], rot_q_a[:, None],
                  rot_mu_d[None], rot_q_d[None], n_gen, R, k)
    single = np.array([np.sum(w_pair*abs(c)**2) for c in m])
    return single, np.sum(w_pair*abs(sum(m))**2)


ma2, md2 = mu_a @ mu_a, mu_d @ mu_d
qa2, qd2 = np.sum(q_a**2), np.sum(q_d**2)
norms = np.array([ma2*md2, qa2*md2, ma2*qd2, qa2*qd2])
for x in (0.05, 0.9, 2.5, 8.0):
    R = 1.3
    single, coherent = rotation_average(R, x/R)
    formula = norms*mean_squares(R, x/R)[[0, 1, 1, 2]]
    assert np.allclose(single, formula, rtol=1e-9, atol=0)
    assert close(coherent, formula.sum(), 1e-9)   # no interference survives

# ---- test: distance laws of the averaged rates ----
for x, powers in ((1e-3, (6, 8, 8, 10)), (1e3, (2, 2, 2, 2))):
    r1, r2 = rotation_average(x, 1.0)[0], rotation_average(1.01*x, 1.0)[0]
    assert np.allclose(-np.log(r2/r1)/np.log(1.01), powers, atol=1e-3)

# ---- test: far zone = emission rate * cross-section / (4 pi R^2) ----
_, direction, pols, weight = sphere(12, 12)


def radiated(mu, q, k):
    """Angular integrals of squared photon vertices: dipole, quadrupole."""
    dip = sum(np.sum(weight*(e @ mu)**2) for e in pols)
    quad = sum(np.sum(weight*np.einsum("tfi,ij,tfj->tf", e, q,
                                       k*direction)**2) for e in pols)
    return np.array([dip, quad])


k_far, R_far = 0.7, 3000.0
emission = k_far**3/(2*np.pi)*radiated(mu_d, q_d, k_far)
section = 4*np.pi**2*k_far*radiated(mu_a, q_a, k_far)/(8*np.pi)
assert close(emission[0], 4*k_far**3*md2/3, 1e-10)
assert close(emission[1], 2*k_far**5*qd2/5, 1e-10)
far = 2*np.pi*norms*mean_squares(R_far, k_far)[[0, 1, 1, 2]]
product = np.array([emission[0]*section[0], emission[0]*section[1],
                    emission[1]*section[0], emission[1]*section[1]])
assert np.allclose(far, product/(4*np.pi*R_far**2), rtol=1e-4, atol=0)

# ---- test: sublevels m along the axis, their sum and their nodes ----
X, Y, Z = EYE


def pair(a, b):
    return (np.outer(a, b) + np.outer(b, a))/np.sqrt(2)


levels = [np.diag([-1, -1, 2])/np.sqrt(6), pair(X, Z), pair(Y, Z),
          pair(X, Y), np.diag([1, -1, 0])/np.sqrt(2)]


def sublevel_square(i, j, R, k):
    return abs(couplings(X, levels[i], X, levels[j], Z_AXIS, R, k)[3])**2


summed = sum(sublevel_square(i, j, 1.2, 1.9)
             for i in range(5) for j in range(5))/25
assert close(summed, mean_squares(1.2, 1.9)[2], 1e-10)
node_powers = []
for i in (0, 1, 3):
    far1, far2 = (sublevel_square(i, i, R, 1.0) for R in (1e4, 1.01e4))
    node_powers.append(-np.log(far2/far1)/np.log(1.01))
assert np.allclose(node_powers, [4, 2, 4], atol=1e-3)

# ---- worked example: hydrogen transition moments, levels 1s, 3p, 3d ----
# The chosen overlap J = 1000 stands for lines broadened to about 9 meV. The
# rates are not those of free atoms: their natural lines are far narrower,
# and the golden rule fails for their dipole-dipole transfer at 100 bohr.
# Only one-photon exchange is counted; second-order dipole-dipole coupling
# would lower the quad-quad rate at 100 bohr by about 5%.
r = sp.symbols("r", positive=True)
radial = {"1s": (0, r*sp.exp(-r)),
          "3p": (1, r**2*(6 - r)*sp.exp(-r/3)),
          "3d": (2, r**3*sp.exp(-r/3))}
energy, orbital = {}, {}
for name, (l, u) in radial.items():
    h_u = -sp.diff(u, r, 2)/2 + l*(l + 1)*u/(2*r**2) - u/r
    energy[name] = sp.simplify(h_u/u)
    assert energy[name].is_number          # u is an exact eigenfunction
    orbital[name] = u/sp.sqrt(sp.integrate(sp.expand(u**2), (r, 0, sp.oo)))
assert energy["3p"] == energy["3d"]


def radial_moment(name, power):
    f = sp.expand(orbital[name]*r**power*orbital["1s"])
    return float(sp.integrate(f, (r, 0, sp.oo)))


I1, I2 = radial_moment("3p", 1), radial_moment("3d", 2)
cz = direction[..., 2]
y00 = 1/np.sqrt(4*np.pi)
y10 = np.sqrt(3/(4*np.pi))*cz
y20 = np.sqrt(5/(16*np.pi))*(3*cz**2 - 1)
mu_h = -I1*np.einsum("tf,tfi->i", weight*y10*y00, direction)
q_h = -I2/2*np.einsum("tf,tfi,tfj->ij", weight*y20*y00, direction, direction)
assert abs(np.trace(q_h)) < 1e-12
mu2, q2 = mu_h @ mu_h, np.sum(q_h**2)

omega = float(energy["3p"] - energy["1s"])
c_light = 1/constants.fine_structure
k = omega/c_light
overlap = 1000.0
strength = np.array([mu2*mu2, mu2*q2, q2*q2])
acceptor_levels = np.array([3, 5, 5])
au_time = constants.physical_constants["atomic unit of time"][0]
bohr_nm = constants.physical_constants["Bohr radius"][0]*1e9


def rates(R):
    return 2*np.pi*overlap*acceptor_levels*strength*mean_squares(R, k)


print(f"transition energy: {omega:.6f} hartree")
print(f"speed of light: {c_light:.4f} a.u.")
print(f"wavenumber k: {k:.6e} 1/bohr")
print(f"1/k: {1/k:.2f} bohr = {bohr_nm/k:.3f} nm")
print(f"wavelength: {2*np.pi/k:.1f} bohr")
print(f"radial integral 1s-3p of r: {I1:.6f} bohr")
print(f"radial integral 1s-3d of r^2: {I2:.6f} bohr^2")
print(f"mu^2, one 3p sublevel: {mu2:.6f} a.u.")
print(f"Q^2, one 3d sublevel: {q2:.6f} a.u.")
print(f"dipole emission rate 3p-1s: {4*k**3*mu2/3:.4e} a.u.")
print(f"quadrupole emission rate 3d-1s: {2*k**5*q2/5:.4e} a.u.")
print(f"spectral overlap J (chosen): {overlap:.0f} 1/hartree")
print("acceptor sublevels:", *acceptor_levels)
print("columns below:", ", ".join(CHANNELS))
distances = (100.0, 300.0, 1000.0, 3000.0, 10000.0, 30000.0)
for R in distances:
    w = rates(R)
    power = -np.log(rates(R*1.0001)/rates(R/1.0001))/(2*np.log(1.0001))
    gain = brackets(k*R)/brackets(0.0)
    print(f"R = {R:.0f} bohr, x = {k*R:.4f}")
    print("  rate (a.u.):", *(f"{v:.4e}" for v in w))
    print("  local power of 1/R:", *(f"{v:.3f}" for v in power))
    print("  rate / static rate:", *(f"{v:.4e}" for v in gain))
for R in (100.0, 10000.0):
    print(f"rates at {R:.0f} bohr (1/s):",
          *(f"{v/au_time:.3e}" for v in rates(R)))
print("brackets at 1000 bohr:", *(f"{v:.4f}" for v in brackets(1000*k)))
# Distance where the static law and the far-zone law give equal rates.
big = 1e5
far_coeff = brackets(big)/big**np.array([4, 6, 8])
x_cross = (brackets(0.0)/far_coeff)**(1/np.array([4, 6, 8]))
print("crossover x:", *(f"{v:.4f}" for v in x_cross))
print("crossover R (bohr):", *(f"{v/k:.1f}" for v in x_cross))
print("far power of 1/R, quad-quad, |m| = 0, 1, 2:",
      *(f"{v:.3f}" for v in node_powers))
print("no test failed")
```

Printed output:

```
transition energy: 0.444444 hartree
speed of light: 137.0360 a.u.
wavenumber k: 3.243268e-03 1/bohr
1/k: 308.33 bohr = 16.316 nm
wavelength: 1937.3 bohr
radial integral 1s-3p of r: 0.516689 bohr
radial integral 1s-3d of r^2: 1.733028 bohr^2
mu^2, one 3p sublevel: 0.088989 a.u.
Q^2, one 3d sublevel: 0.100113 a.u.
dipole emission rate 3p-1s: 4.0479e-09 a.u.
quadrupole emission rate 3d-1s: 1.4370e-14 a.u.
spectral overlap J (chosen): 1000 1/hartree
acceptor sublevels: 3 5 5
columns below: dip-dip, dip-quad, quad-quad
R = 100 bohr, x = 0.3243
  rate (a.u.): 1.0337e-10 1.7153e-13 3.2220e-16
  local power of 1/R: 5.918 7.957 9.970
  rate / static rate: 1.0388e+00 1.0214e+00 1.0152e+00
R = 300 bohr, x = 0.9730
  rate (a.u.): 2.2037e-13 3.1447e-17 6.1675e-21
  local power of 1/R: 4.869 7.548 9.720
  rate / static rate: 1.6143e+00 1.2286e+00 1.1474e+00
R = 1000 bohr, x = 3.2433
  rate (a.u.): 4.1187e-15 3.3122e-20 2.3707e-25
  local power of 1/R: 2.266 3.105 5.328
  rate / static rate: 4.1388e+01 1.9724e+01 7.4694e+00
R = 3000 bohr, x = 9.7298
  rate (a.u.): 4.1225e-16 2.4945e-21 9.0865e-27
  local power of 1/R: 2.022 2.070 2.131
  rate / static rate: 3.0200e+03 9.7459e+03 1.6905e+04
R = 10000 bohr, x = 32.4327
  rate (a.u.): 3.6737e-17 2.1778e-22 7.7465e-28
  local power of 1/R: 2.002 2.006 2.010
  rate / static rate: 3.6917e+05 1.2969e+07 2.4407e+08
R = 30000 bohr, x = 97.2980
  rate (a.u.): 4.0785e-18 2.4137e-23 8.5706e-29
  local power of 1/R: 2.000 2.001 2.001
  rate / static rate: 2.9877e+07 9.4302e+09 1.5945e+12
rates at 100 bohr (1/s): 4.273e+06 7.091e+03 1.332e+01
rates at 10000 bohr (1/s): 1.519e+00 9.004e-06 3.203e-11
brackets at 1000 bohr: 27.5919 118.3415 752.9137
crossover x: 1.3161 2.1169 2.9027
crossover R (bohr): 405.8 652.7 895.0
far power of 1/R, quad-quad, |m| = 0, 1, 2: 4.000 2.000 4.000
no test failed
```
